**Electron-phonon coupling of two-dimensional valleys: plateaus and steps**

For one parabolic valley the program tests \(\lambda=N_1W\), with \(N_1=m/(2\pi\hbar^2)\) the density of states per spin and \(W=D^2/(\rho\omega^2)\) the coupling strength. Here \(m\) is the mass, \(D\) the constant unscreened deformation potential, \(\rho\) the mass per area and \(\omega\) the phonon frequency. For several valleys it tests \(\lambda=\sum_{ab}N_aN_bW_{ab}/\sum_aN_a\).

It asserts that sums over broadened energy shells on a momentum grid agree with the several-valley formula at five Fermi energies, with the one-valley formula at two, and with the closed form for each phonon's phase space at three wave vectors per energy. Further assertions cover the zero-point matrix element, coupling linear in wave vector, screening, the thermal average, the self-energy slope and the flat static response. In the rough MoS₂-like example, \(\lambda\) stays at 0.0254 from 25 to 90 meV and is 0.070 at 120 and 150 meV, after the Q valleys have begun to fill. An identical but uncoupled second valley leaves \(\lambda\) unchanged, and Q valleys without coupling lower it to 0.0082. These values illustrate the model and are not estimates for MoS₂, whose acoustic phonons and unequal K–Q couplings are left out.

## Numerical verification

```python
"""
Result under test: for a 2D parabolic valley with constant unscreened optical
deformation potential D, the Fermi-surface electron-phonon coupling is
    lambda = N1 * W,  N1 = m/(2 pi hbar^2),  W = D^2/(rho omega^2),
independent of carrier density. For several valleys a, b (one spin),
    lambda = sum_ab N_a N_b W_ab / sum_a N_a,
which can step when a valley starts to fill.
m: density-of-states mass; rho: mass per area; omega: phonon frequency.
Energies are in eV, lengths in m, N in 1/(eV m^2), W in eV m^2.
Model: two K valleys and three Q valleys per spin, Q higher by GAP.
Masses and energies are roughly those of electron-doped monolayer MoS2; the
couplings are illustrative, so lambda is not an estimate for that material.
"""
import os
os.environ["OPENBLAS_NUM_THREADS"] = "1"
os.environ["OMP_NUM_THREADS"] = "1"
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2, fftfreq
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc, expit, logit

E0, HBAR, ME = sc.e, sc.hbar, sc.m_e

# ---------------- model parameters ----------------
MASS_K = 0.5
MASS_QX, MASS_QY = 0.5, 0.98
MASS_Q = np.sqrt(MASS_QX * MASS_QY)
GAP = 0.100            # Q bottom above K bottom, eV
RHO = 3.1e-6           # kg/m^2
D_INTRA, D_INTER = 4.0e10, 2.0e10      # eV/m
PH_INTRA, PH_INTER = 0.050, 0.030      # phonon energies, eV
SPIN_SPLIT_Q = 0.070   # upper Q branch above lower one, eV
KAPPA = 10.0           # surrounding dielectric constant for screening
ALPHA = 1.0            # nonparabolicity, 1/eV


def valley_dos(mass):
    return mass * ME * E0 / (2 * np.pi * HBAR**2)


def coupling_strength(deformation, phonon):
    omega = phonon * E0 / HBAR
    return deformation**2 * E0 / (RHO * omega**2)


def fermi_wavevector(energy, mass=MASS_K):
    return np.sqrt(2 * mass * ME * energy * E0) / HBAR


def fermi_average(dos, strength):
    return dos @ strength @ dos / dos.sum()


def strength_matrix(size):
    matrix = np.full((size, size), W_INTER)
    np.fill_diagonal(matrix, W_INTRA)
    return matrix


N_K, N_Q = valley_dos(MASS_K), valley_dos(MASS_Q)
W_INTRA = coupling_strength(D_INTRA, PH_INTRA)
W_INTER = coupling_strength(D_INTER, PH_INTER)
W5 = strength_matrix(5)


def dos_at(energy):
    return np.array([N_K] * 2 + [N_Q if energy > GAP else 0.0] * 3)


def density_at(energy):
    return 2 * (2 * N_K * energy + 3 * N_Q * max(0.0, energy - GAP))


# ---- test: zero-point coupling from a diagonalized oscillator (hbar = 1) ----
osc_mass, osc_freq, osc_force = 1.7, 0.6, 0.8
x = np.linspace(-9, 9, 1201)
dx = x[1] - x[0]
diagonal = 1 / (osc_mass * dx**2) + 0.5 * osc_mass * osc_freq**2 * x**2
off = np.full(x.size - 1, -0.5 / (osc_mass * dx**2))
levels, states = eigh_tridiagonal(diagonal, off, select='i',
                                  select_range=(0, 1))
g_element = osc_force * np.sum(states[:, 0] * x * states[:, 1])
from_levels = 2 * g_element**2 / (levels[1] - levels[0])
assert abs(from_levels / (osc_force**2 / (osc_mass * osc_freq**2)) - 1) < 1e-3

# ---- momentum grid with Gaussian-broadened delta functions ----
POINTS, HALF_WIDTH, BROADENING = 512, 3.0e9, 0.0020
dk = 2 * HALF_WIDTH / POINTS
axis = (np.arange(POINTS) - POINTS // 2) * dk
kx, ky = np.meshgrid(axis, axis, indexing='ij')
cell = dk**2 / (4 * np.pi**2)
q_axis = fftfreq(POINTS) * POINTS * dk
q_size = np.hypot(q_axis[:, None], q_axis[None, :])


def band(mx, my, bottom):
    return bottom + HBAR**2 / (2 * ME * E0) * (kx**2 / mx + ky**2 / my)


def shell(energies, fermi):
    z = (energies - fermi) / BROADENING
    return np.exp(-0.5 * z**2) / (BROADENING * np.sqrt(2 * np.pi))


def phonon_phase_space(transform_a, transform_b):
    """Arguments are Fourier transforms of two energy shells."""
    return ifft2(np.conj(transform_a) * transform_b).real * cell


def electron_count(energies, fermi):
    z = (energies - fermi) / (np.sqrt(2) * BROADENING)
    return 0.5 * erfc(z).sum() * cell


band_k = band(MASS_K, MASS_K, 0.0)
band_q = band(MASS_QX, MASS_QY, GAP)
fermi_levels = [0.025, 0.050, 0.090, 0.120, 0.150]
grid_lambda, formula_lambda, phase_maps = {}, {}, {}

for level in fermi_levels:
    shell_k, shell_q = shell(band_k, level), shell(band_q, level)
    wave_k, wave_q = fft2(shell_k), fft2(shell_q)
    map_kk = phonon_phase_space(wave_k, wave_k)
    phase_maps[level] = map_kk
    kk = map_kk.sum() * cell
    kq = phonon_phase_space(wave_k, wave_q).sum() * cell
    qq = phonon_phase_space(wave_q, wave_q).sum() * cell
    pairs = np.full((5, 5), kq)
    pairs[:2, :2], pairs[2:, 2:] = kk, qq
    total_dos = (2 * shell_k.sum() + 3 * shell_q.sum()) * cell
    grid_lambda[level] = (pairs * W5).sum() / total_dos
    formula_lambda[level] = fermi_average(dos_at(level), W5)
    assert abs(grid_lambda[level] / formula_lambda[level] - 1) < 1e-3
    counted = 2 * (2 * electron_count(band_k, level)
                   + 3 * electron_count(band_q, level))
    assert abs(counted / density_at(level) - 1) < 2e-3
    # one valley alone: coupling per phonon against the closed form
    kf = fermi_wavevector(level)
    for fraction in (0.6, 1.0, 1.5):
        index = int(round(fraction * kf / dk))
        q = index * dk
        closed = 4 * N_K**2 / (q * np.sqrt(4 * kf**2 - q**2))
        # tolerance covers the finite width of the energy shells
        assert abs(map_kk[index, 0] / closed - 1) < 2e-2

low, high = 0.025, 0.090
single_valley = {e: phase_maps[e].sum() * cell * W_INTRA
                 / (shell(band_k, e).sum() * cell) for e in (low, high)}
assert abs(single_valley[low] / single_valley[high] - 1) < 1e-3
assert abs(single_valley[high] / (N_K * W_INTRA) - 1) < 1e-3
weight_at_kf = [phase_maps[e][int(round(fermi_wavevector(e) / dk)), 0]
                for e in (low, high)]

# ---- test: coupling linear in q, fixed omega: lambda grows as density ----
mean_q2 = {}
for level in (low, high):
    weights = phase_maps[level]
    mean_q2[level] = (weights * q_size**2).sum() / weights.sum()
    expected = 2 * fermi_wavevector(level)**2
    assert abs(mean_q2[level] / expected - 1) < 5e-3

# ---- test: static screening, angular average against phonon sum ----
q_screen = E0 * 4 * N_K / (2 * sc.epsilon_0 * KAPPA)
screen_factor = {}
for level in (low, high):
    kf = fermi_wavevector(level)

    def reduced(angle):
        q = 2 * kf * np.sin(angle / 2)
        return (q / (q + q_screen))**2 / np.pi
    screen_factor[level] = quad(reduced, 0, np.pi)[0]
    weights = phase_maps[level]
    summed = (weights * (q_size / (q_size + q_screen))**2).sum()
    assert abs(summed / weights.sum() / screen_factor[level] - 1) < 1e-2

# ---- test: the step can be zero or downward ----
top = 0.150
same_band = shell(band(MASS_K, MASS_K, GAP), top)
first_band = shell(band_k, top)
n_first, n_second = first_band.sum() * cell, same_band.sum() * cell
sum_first = phase_maps[top].sum() * cell
wave_second = fft2(same_band)
sum_second = phonon_phase_space(wave_second, wave_second).sum() * cell
uncoupled_twin = W_INTRA * (sum_first + sum_second) / (n_first + n_second)
assert abs(uncoupled_twin / (N_K * W_INTRA) - 1) < 1e-3
W_silent = W5.copy()
W_silent[2:, :] = 0.0
W_silent[:, 2:] = 0.0
silent_q = fermi_average(dos_at(top), W_silent)
lambda_before, lambda_after = formula_lambda[high], formula_lambda[top]
grid_dos_q = shell(band_q, top).sum() * cell
diluted = grid_lambda[high] * 2 * n_first / (2 * n_first + 3 * grid_dos_q)
assert abs(silent_q / diluted - 1) < 2e-3
assert silent_q < lambda_before < lambda_after

# ---- parts of the step and the largest eigenvalue ----
by_valley = W5 @ dos_at(top)
root_dos = np.sqrt(dos_at(top))
largest = np.linalg.eigvalsh(root_dos[:, None] * W5 * root_dos)[-1]
assert largest >= lambda_after


# ---- thermal smearing: pair sum and DOS averaged separately ----
def thermal_lambda(mu, temperature):
    kt = sc.k * temperature / E0
    occupation = expit((mu - np.array([0, 0, GAP, GAP, GAP])) / kt)
    dos = dos_at(top)
    both_open = np.minimum.outer(occupation, occupation)
    return (np.outer(dos, dos) * W5 * both_open).sum() / (dos @ occupation)


def thermal_integral(function, mu, temperature):
    kt = sc.k * temperature / E0

    def integrand(energy):
        f = expit((mu - energy) / kt)
        return f * (1 - f) / kt * function(dos_at(energy))
    return (quad(integrand, 0, GAP, epsrel=1e-9)[0]
            + quad(integrand, GAP, GAP + 1.0, epsrel=1e-9, limit=200)[0])


mu_test = 0.080
numerator = thermal_integral(lambda d: d @ W5 @ d / N_K, mu_test, 300)
denominator = thermal_integral(lambda d: d.sum() / N_K, mu_test, 300)
assert abs(numerator / denominator / thermal_lambda(mu_test, 300) - 1) < 1e-5


def smear_width(temperature):
    return (logit(0.9) - logit(0.1)) * sc.k * temperature / E0


# ---- finite phonon energy: slope of the electron self-energy ----
def slope_share(bottom, phonon):
    """Fraction of the Fermi-surface value; bottom is measured from E_F."""
    if bottom >= 0:
        return phonon / (2 * (phonon + bottom))
    return 1 - phonon / (2 * (phonon - bottom))


def slope_numeric(bottom, phonon, step=1e-4):
    def empty(e):
        return 1 / (step - e - phonon) - 1 / (-step - e - phonon)

    def filled(e):
        return 1 / (step - e + phonon) - 1 / (-step - e + phonon)
    change = quad(empty, max(bottom, 0), np.inf, epsabs=1e-12)[0]
    if bottom < 0:
        change += quad(filled, bottom, 0, epsabs=1e-12)[0]
    return -0.5 * phonon * change / (2 * step)


for bottom in (-0.15, -0.02, 0.0, 0.01, 0.05):
    assert abs(slope_numeric(bottom, PH_INTER)
               / slope_share(bottom, PH_INTER) - 1) < 1e-3


def mass_enhancement_k(fermi):
    return (N_K * W_INTRA * slope_share(-fermi, PH_INTRA)
            + N_K * W_INTER * slope_share(-fermi, PH_INTER)
            + 3 * N_Q * W_INTER * slope_share(GAP - fermi, PH_INTER))


# ---- static response is flat below 2 k_F (units: energy = k^2, k_F = 1) ----
h = 0.01
mid = (np.arange(-220, 220) + 0.5) * h
px, py = np.meshgrid(mid, mid, indexing='ij')
for q in (1.0, 1.6):
    f_minus = expit((1 - (px - q / 2)**2 - py**2) / 0.02)
    f_plus = expit((1 - (px + q / 2)**2 - py**2) / 0.02)
    response = ((f_minus - f_plus) / (2 * px * q)).sum() * h**2
    assert abs(response / (4 * np.pi**2) * 4 * np.pi - 1) < 5e-3
soft_before = 4 * N_K * W_INTRA
soft_after = (4 * N_K + 6 * N_Q) * W_INTRA

# ---- nonparabolic band: E(1 + alpha E) = hbar^2 k^2 / 2m ----


def enclosed_states(energy):
    return fermi_wavevector(energy * (1 + ALPHA * energy))**2 / (4 * np.pi)


dos_ratio = (enclosed_states(GAP + 1e-4) - enclosed_states(GAP - 1e-4)) \
    / (2e-4 * N_K)
assert abs(dos_ratio / (1 + 2 * ALPHA * GAP) - 1) < 1e-6

# ---- upper spin-split Q branch, and gate field at the threshold ----
second_edge = GAP + SPIN_SPLIT_Q
dos_eight = np.array([N_K] * 2 + [N_Q] * 6)
lambda_second = fermi_average(dos_eight, strength_matrix(8))
n_threshold = density_at(GAP)
sheet_charge = n_threshold * E0

# ---------------- printed results ----------------
print(f"K mass, Q masses x, y, Q DOS mass: {MASS_K}, {MASS_QX}, "
      f"{MASS_QY}, {MASS_Q:.2f} m_e")
print(f"K-Q separation: {GAP*1e3:.0f} meV")
print(f"mass density: {RHO*0.1:.1e} g/cm2")
print(f"D intravalley, intervalley: {D_INTRA/100:.1e}, "
      f"{D_INTER/100:.1e} eV/cm")
print(f"phonon intravalley, intervalley: {PH_INTRA*1e3:.0f}, "
      f"{PH_INTER*1e3:.0f} meV")
print(f"DOS per spin and valley K, Q: {N_K/1e4:.3e}, "
      f"{N_Q/1e4:.3e} 1/(eV cm2)")
print(f"W intravalley, intervalley: {W_INTRA*1e4:.3e}, "
      f"{W_INTER*1e4:.3e} eV cm2")
print(f"single K valley lambda, formula: {N_K*W_INTRA:.5f}")
for level in (low, high):
    print(f"single K valley lambda, grid, E_F {level*1e3:.0f} meV: "
          f"{single_valley[level]:.5f}")
print(f"K to K' contribution to lambda: {N_K*W_INTER:.5f}")
for level in fermi_levels:
    print(f"E_F {level*1e3:.0f} meV: n {density_at(level)/1e4:.3e} cm^-2, "
          f"lambda formula {formula_lambda[level]:.5f}, "
          f"grid {grid_lambda[level]:.5f}")
print(f"k_F at 25, 90 meV: {fermi_wavevector(low)/1e9:.3f}, "
      f"{fermi_wavevector(high)/1e9:.3f} 1/nm")
print(f"phonon disc area ratio, 90 to 25 meV: "
      f"{(fermi_wavevector(high)/fermi_wavevector(low))**2:.2f}")
print(f"weight ratio at q = k_F, 25 to 90 meV (grid): "
      f"{weight_at_kf[0]/weight_at_kf[1]:.1f}")
print(f"q-linear coupling, fixed omega: lambda ratio, 90 to 25 meV (grid): "
      f"{mean_q2[high]/mean_q2[low]:.2f}")
print(f"threshold density: {n_threshold/1e4:.3e} cm^-2")
print(f"lambda after / before: {lambda_after/lambda_before:.3f}")
print(f"K electron: added K to Q part: {3*N_Q*W_INTER:.5f}")
print(f"K-electron, Q-electron lambda after: {by_valley[0]:.5f}, "
      f"{by_valley[2]:.5f}")
print(f"Q share of Fermi-level DOS after: "
      f"{3*N_Q/(2*N_K+3*N_Q):.3f}")
print(f"largest coupling eigenvalue after: {largest:.5f}")
print(f"identical uncoupled second valley, lambda (grid): "
      f"{uncoupled_twin:.5f}")
print(f"Q valleys without any coupling, lambda after: {silent_q:.5f}")
for temperature in (10, 300):
    print(f"{temperature} K: 10-90% width of Q weight "
          f"{smear_width(temperature)*1e3:.1f} meV, lambda at "
          f"mu 80 meV {thermal_lambda(mu_test, temperature):.5f}")
for level in (0.050, 0.090, 0.100, 0.110, 0.150):
    print(f"K-electron mass enhancement, E_F {level*1e3:.0f} meV: "
          f"{mass_enhancement_k(level):.5f}")
print(f"screening: kappa {KAPPA:.0f}, wavevector "
      f"{q_screen/1e9:.2f} 1/nm")
print(f"statically screened / unscreened intravalley lambda at 25, 90 meV: "
      f"{screen_factor[low]:.4f}, {screen_factor[high]:.4f}")
print(f"static unscreened intravalley phonon softening before, after Q fills: "
      f"{100*(1-np.sqrt(1-soft_before)):.1f}, "
      f"{100*(1-np.sqrt(1-soft_after)):.1f} % of frequency")
print(f"nonparabolicity {ALPHA:.0f} /eV: K DOS factor at 100 meV: "
      f"{dos_ratio:.2f}")
print(f"upper Q branch: splitting {SPIN_SPLIT_Q*1e3:.0f} meV, opens at "
      f"{density_at(second_edge)/1e4:.3e} cm^-2")
print(f"lambda after upper Q branch fills: {lambda_second:.5f}")
for separation in (0.05, 0.20):
    print(f"threshold density if K-Q separation is "
          f"{separation*1e3:.0f} meV: {4*N_K*separation/1e4:.2e} cm^-2")
print(f"gate charge at threshold: {sheet_charge*100:.2f} uC/cm2")
for kappa_gate in (3.9, 20.0):
    field = sheet_charge / (sc.epsilon_0 * kappa_gate) / 1e8
    print(f"gate field at threshold, dielectric constant "
          f"{kappa_gate}: {field:.1f} MV/cm")
print("every check passed")
```

It prints:

```
K mass, Q masses x, y, Q DOS mass: 0.5, 0.5, 0.98, 0.70 m_e
K-Q separation: 100 meV
mass density: 3.1e-07 g/cm2
D intravalley, intervalley: 4.0e+08, 2.0e+08 eV/cm
phonon intravalley, intervalley: 50, 30 meV
DOS per spin and valley K, Q: 1.044e+14, 1.462e+14 1/(eV cm2)
W intravalley, intervalley: 1.433e-16, 9.952e-17 eV cm2
single K valley lambda, formula: 0.01497
single K valley lambda, grid, E_F 25 meV: 0.01497
single K valley lambda, grid, E_F 90 meV: 0.01497
K to K' contribution to lambda: 0.01039
E_F 25 meV: n 1.044e+13 cm^-2, lambda formula 0.02536, grid 0.02536
E_F 50 meV: n 2.089e+13 cm^-2, lambda formula 0.02536, grid 0.02536
E_F 90 meV: n 3.760e+13 cm^-2, lambda formula 0.02536, grid 0.02536
E_F 120 meV: n 6.767e+13 cm^-2, lambda formula 0.07025, grid 0.07025
E_F 150 meV: n 1.065e+14 cm^-2, lambda formula 0.07025, grid 0.07025
k_F at 25, 90 meV: 0.573, 1.087 1/nm
phonon disc area ratio, 90 to 25 meV: 3.60
weight ratio at q = k_F, 25 to 90 meV (grid): 3.6
q-linear coupling, fixed omega: lambda ratio, 90 to 25 meV (grid): 3.60
threshold density: 4.177e+13 cm^-2
lambda after / before: 2.770
K electron: added K to Q part: 0.04365
K-electron, Q-electron lambda after: 0.06901, 0.07084
Q share of Fermi-level DOS after: 0.677
largest coupling eigenvalue after: 0.07026
identical uncoupled second valley, lambda (grid): 0.01497
Q valleys without any coupling, lambda after: 0.00818
10 K: 10-90% width of Q weight 3.8 meV, lambda at mu 80 meV 0.02536
300 K: 10-90% width of Q weight 113.6 meV, lambda at mu 80 meV 0.05248
K-electron mass enhancement, E_F 50 meV: 0.02785
K-electron mass enhancement, E_F 90 meV: 0.03776
K-electron mass enhancement, E_F 100 meV: 0.04349
K-electron mass enhancement, E_F 110 meV: 0.04919
K-electron mass enhancement, E_F 150 meV: 0.05809
screening: kappa 10, wavevector 3.78 1/nm
statically screened / unscreened intravalley lambda at 25, 90 meV: 0.0292, 0.0758
static unscreened intravalley phonon softening before, after Q fills: 3.0, 9.8 % of frequency
nonparabolicity 1 /eV: K DOS factor at 100 meV: 1.20
upper Q branch: splitting 70 meV, opens at 1.324e+14 cm^-2
lambda after upper Q branch fills: 0.11414
threshold density if K-Q separation is 50 meV: 2.09e+13 cm^-2
threshold density if K-Q separation is 200 meV: 8.35e+13 cm^-2
gate charge at threshold: 6.69 uC/cm2
gate field at threshold, dielectric constant 3.9: 19.4 MV/cm
gate field at threshold, dielectric constant 20.0: 3.8 MV/cm
every check passed
```
